# Lateral Strain and the Width and Energy of an Ising Wall

## Problem

A flat 180 degree wall separates two wide, stress-free ferroelectric domains. Its normal is \(x\). The polarization \(P(x)\) points along \(\pm z\), in the wall plane, and changes sign by passing through zero (an Ising wall). Since \(P\) varies along \(x\) and points along \(z\), it has no divergence and creates no depolarizing field. One strain is kept, the lateral strain \(e=e_{zz}\), and all strains depend on \(x\) alone. The energy density is

\[
f=\frac a2P^2+\frac b4P^4+\frac C2e^2-qeP^2+\frac g2\left(\frac{dP}{dx}\right)^2 ,
\]

with \(a<0\), \(b,C,g>0\) and \(q\neq0\). Define

\[
b^*=b-\frac{2q^2}{C},\qquad r=\frac{b^*}{b},
\]

and assume \(b^*>0\), so that \(0<r<1\).

Find the width \(w\), defined by \(P=P_0\tanh(x/w)\), and the wall energy \(\sigma\), the excess energy per area over a uniform domain. Does elasticity make the wall wider or narrower, cheaper or costlier? "Without elasticity" can mean two things, so compare with both:

- **Model A** contains \(P\) alone, with coefficients fitted to the uniform stress-free crystal. It has the true bulk polarization.
- **Model B** has \(q=0\), with \(a\), \(b\) and \(g\) unchanged.

## A tempting solution

The strain appears without derivatives, so it seems natural to minimize over it at each point. Completing the square gives

\[
\frac C2e^2-qeP^2=\frac C2\left(e-\frac{qP^2}{C}\right)^2-\frac{q^2}{2C}P^4 .
\]

The square vanishes if \(e(x)=qP(x)^2/C\). The quartic coefficient then becomes \(b/4-q^2/(2C)=b^*/4\), and the local energy is

\[
f^*(P)=\frac a2P^2+\frac{b^*}4P^4 .
\]

Its minima satisfy \(a+b^*P_0^2=0\), so \(P_0^2=-a/b^*\). The standard wall of a quartic double well, derived below, has width

\[
w_A=\sqrt{\frac{2g}{b^*P_0^2}}=\sqrt{\frac{2g}{|a|}} .
\]

The coupling \(q\) has dropped out. One would conclude that elasticity leaves the width unchanged from model B, and that the energy differs from model B only because \(P_0\) is larger.

## Where it fails

The bulk part is sound: a uniform stress-free domain does have \(P_0^2=-a/b^*\) and \(e_0=qP_0^2/C\). The fault is the strain inside the wall. It was varied freely at each point, but strains are derivatives of a displacement \((u_x,u_z)\):

\[
e_{xx}=\partial_xu_x,\qquad e_{zz}=\partial_zu_z,\qquad
e_{xz}=\tfrac12(\partial_xu_z+\partial_zu_x).
\]

Differentiating these definitions gives the compatibility condition

\[
\partial_x^2e_{zz}+\partial_z^2e_{xx}
=\partial_x\partial_z(\partial_xu_z+\partial_zu_x)
=2\,\partial_x\partial_ze_{xz}.
\]

The strains do not depend on \(z\), so two terms vanish and \(d^2e/dx^2=0\). Thus \(e\) is linear in \(x\), and a strain that stays bounded in wide domains is constant. The tempting strain \(qP^2/C\) falls to zero at the wall centre and returns to \(e_0\) beyond it. Layers with such different lengths along \(z\) cannot remain joined in this geometry.

The constant is fixed by the domains. At uniform strain \(e\), the polar state has \(P^2=(2qe-a)/b\) and energy density

\[
G(e)=\frac C2e^2-\frac{(a-2qe)^2}{4b}.
\]

At \(e_0\) its slope is \(Ce_0-qP_0^2=0\), and its curvature is \(C-2q^2/b=Cr\). Because \(G\) is quadratic, an offset \(\delta\) costs \(Cr\delta^2/2\) per volume. If an offset is large enough to remove the polar state, the energy is \(Ce^2/2\geq0\), still above the bulk value \(aP_0^2/4<0\). Any fixed offset therefore costs an energy that grows with domain width, and for infinitely wide domains \(e=e_0\). Both domains accept this value, because \(e_0\) is even in \(P\).

## Correct solution

With \(e=e_0\), the coefficient of \(P^2/2\) is

\[
a-2qe_0=-b^*P_0^2-\frac{2q^2}{C}P_0^2=-bP_0^2 .
\]

Measured from the domain energy, the local energy density is therefore

\[
W(P)=-\frac{bP_0^2}{2}(P^2-P_0^2)+\frac b4(P^4-P_0^4)
=\frac b4(P_0^2-P^2)^2 .
\]

It contains the bare coefficient \(b\), but the bulk polarization set by \(b^*\). To minimize the excess energy, write

\[
\frac g2P'^2+W=\frac12\left[\sqrt g\,P'-\sqrt{\frac b2}(P_0^2-P^2)\right]^2
+\sqrt{\frac{gb}{2}}\,(P_0^2-P^2)P' .
\]

The last term cancels the cross term of the square. Its integral over \(x\) depends only on the end values \(\mp P_0\):

\[
\sqrt{\frac{gb}{2}}\int_{-P_0}^{P_0}(P_0^2-P^2)\,dP
=\sqrt{\frac{gb}{2}}\left(2P_0^3-\frac23P_0^3\right).
\]

The square is never negative, so the minimum is reached when it vanishes:

\[
\frac{dP}{P_0^2-P^2}=\sqrt{\frac{b}{2g}}\,dx .
\]

The left side integrates to \(P_0^{-1}\operatorname{artanh}(P/P_0)\). With \(P(0)=0\), this gives the tanh profile and

\[
\boxed{\,w=\frac1{P_0}\sqrt{\frac{2g}{b}},\qquad
\sigma=\frac43\sqrt{\frac{gb}{2}}\,P_0^3,\qquad P_0^2=-\frac a{b^*}\,}
\]

**Against model A.** Replace \(b\) by \(b^*\), keeping \(P_0\) and \(g\). Since \(w\propto b^{-1/2}\) and \(\sigma\propto b^{1/2}\),

\[
\frac w{w_A}=\sqrt r<1,\qquad \frac\sigma{\sigma_A}=\frac1{\sqrt r}>1 .
\]

**Against model B.** Keep \(b\) and \(g\), but use \(P_B^2=-a/b\). Then \(P_0/P_B=\sqrt{b/b^*}=r^{-1/2}\), and

\[
\frac w{w_B}=\frac{P_B}{P_0}=\sqrt r<1,\qquad
\frac\sigma{\sigma_B}=\left(\frac{P_0}{P_B}\right)^3=r^{-3/2}>1 .
\]

The wall is narrower and costlier in both comparisons. The sign of \(q\) does not matter, because \(r\) contains \(q^2\).

Model B also describes a coupled crystal held at \(e=0\), where both strain terms vanish. Holding the strain constant is therefore not enough to narrow the wall relative to B; the value at which it is held matters.

## Why the wall narrows

The square dropped in the tempting solution is a real energy density here. With \(e_0=qP_0^2/C\), it is

\[
\frac C2\left(e_0-\frac{qP^2}{C}\right)^2=\frac{q^2}{2C}(P_0^2-P^2)^2 .
\]

For any wall profile, the clamped energy exceeds the model A energy by the integral of this misfit term. To see its effect on width, take a trial profile \(P_0\tanh(x/\ell)\). Since \(\int\operatorname{sech}^4(x/\ell)\,dx=4\ell/3\), its energy is

\[
F(\ell)=\frac{2gP_0^2}{3\ell}+\frac{b^*P_0^4}{3}\ell+\frac{2q^2P_0^4}{3C}\ell .
\]

The last term is the misfit energy. It grows with \(\ell\), so it moves the minimum to smaller \(\ell\). At the minimum the gradient term equals the sum of the two linear terms, each side being \(\sigma/2\). The misfit is a fraction \((2q^2/C)/b=1-r\) of the linear terms, and so equals \((1-r)\sigma/2\).

The associated stress is \(\partial f/\partial e=Ce_0-qP^2=q(P_0^2-P^2)\). For \(q>0\) it is tensile: the weakly polarized centre would be shorter along \(z\) if free, but the domains hold it stretched.

## Numbers

Take round model parameters: \(a=-1.5\times10^8\ \mathrm{J\,m/C^2}\), \(b=2.5\times10^9\ \mathrm{J\,m^5/C^4}\), \(C=200\) GPa, \(q=10^{10}\ \mathrm{J\,m/C^2}\) and \(g=10^{-10}\ \mathrm{J\,m^3/C^2}\).

In these units \(2q^2/C=1.0\times10^9\), so \(b^*=1.5\times10^9\) and \(r=0.60\). Then \(P_0^2=0.10\), giving \(P_0=0.316\ \mathrm{C/m^2}\), and \(e_0=10^{10}\times0.10/(2\times10^{11})=0.50\) percent. The clamped wall has

\[
w=\sqrt{\frac{2\times10^{-10}}{2.5\times10^9\times0.10}}\ \mathrm m=0.894\ \mathrm{nm},
\]

\[
\sigma=\frac43\sqrt{0.125}\,(0.3162)^3\ \mathrm{J/m^2}=14.9\ \mathrm{mJ/m^2}.
\]

Both reference widths are \(\sqrt{2\times10^{-10}/(1.5\times10^8)}\) m \(=1.155\) nm. For model A, \(\sqrt{gb^*/2}=\sqrt{0.075}\) in SI units, which gives \(\sigma_A=11.5\ \mathrm{mJ/m^2}\). For model B, \(P_B=0.245\ \mathrm{C/m^2}\) gives \(\sigma_B=6.93\ \mathrm{mJ/m^2}\).

| Wall | Width (nm) | Energy (mJ/m²) |
|---|---:|---:|
| Clamped at \(e_0\) | 0.894 | 14.9 |
| Model A | 1.155 | 11.5 |
| Model B | 1.155 | 6.93 |

Relative to the clamped result, the tempting solution overstates the width by 29 percent and understates the energy by 23 percent.

The misfit energy is \(0.40\times14.907/2=2.98\ \mathrm{mJ/m^2}\), while \(\sigma-\sigma_A=3.36\ \mathrm{mJ/m^2}\). The remaining \(0.38\ \mathrm{mJ/m^2}\) is the price, in model A energy, of having a profile narrower than that model prefers. The stress at the centre is \(qP_0^2=1.0\) GPa.

With \(a,b,C,g\) fixed, a weaker coupling \(q=4\times10^9\ \mathrm{J\,m/C^2}\) gives \(r=0.936\). The width ratio is then 0.967, and the energy ratios are 1.034 (A) and 1.104 (B). For \(1-r\ll1\), the leading changes are \(-(1-r)/2\), \(+(1-r)/2\) and \(+3(1-r)/2\), respectively. In the opposite limit, \(r\to0\), \(P_0\) diverges and \(w\) tends to zero. The quartic continuum model fails before that limit: it needs a higher power of \(P\), and the lattice spacing can no longer be ignored.

## Finite domains and real ferroelectrics

Suppose there is one wall per length \(L\gg w\), and the average lateral stress is zero. A small offset \(\delta\) changes the energy per wall area by

\[
\delta\int q(P_0^2-P^2)\,dx+\frac{CrL}{2}\delta^2
=2qP_0^2w\,\delta+\frac{CrL}{2}\delta^2
\]

to leading order in \(w/L\). The minimum is at \(\delta=-2qP_0^2w/(CrL)\), and the energy falls by \((2qP_0^2w)^2/(2CrL)\). Dividing by \(\sigma=2bP_0^4w/3\) and using \(q^2/C=b(1-r)/2\) gives a relative reduction \(3(1-r)w/(2rL)\). For \(r=0.60\) this is \(w/L\), or 1 percent when \(L=100w\). The expansion needs \(|\delta|\ll|e_0|\). Since \(\delta/e_0=-2w/(rL)\), the condition is \(L\gg w/r\), which is stricter than \(L\gg w\) when \(r\) is small.

The chosen polarization, strain and stiffness have the rough size found in BaTiO₃ at room temperature (PbTiO₃ has a much larger polarization and strain), but a wall width near two lattice spacings strains the continuum description. A more serious difference arises in BaTiO₃ and PbTiO₃. Their ferroelectric transitions are first order, and the usual stress-free description has \(b^*<0\) with a stabilizing sixth-order term. The powers of \(r\) above then do not apply.

The comparison with model A can still be made. Let \(W_A(P)\) be its local excess energy, positive between the two domain states. Clamping adds the misfit density, so \(W=W_A+q^2(P_0^2-P^2)^2/(2C)\). In a crystal with a cubic parent phase, both in-plane strains \(e_{yy}\) and \(e_{zz}\) are clamped while \(e_{xx}\) relaxes, so \(q\) and \(C\) are effective constants. For a wall normal to a cube axis, with electrostrictive coefficients \(Q_{ij}\) and compliances \(s_{ij}\), the factor \(q^2/(2C)\) stands for \([s_{11}(Q_{11}^2+Q_{12}^2)-2s_{12}Q_{11}Q_{12}]/[2(s_{11}^2-s_{12}^2)]\). This reduces to \(Q_{11}^2/(2s_{11})\) when \(Q_{12}/Q_{11}=s_{12}/s_{11}\). Multiplying the equilibrium equation \(gP''=dW/dP\) by \(P'\) and integrating from a domain gives \(gP'^2/2=W\). Hence \(\sigma=\int_{-P_0}^{P_0}\sqrt{2gW}\,dP\), which is larger than in model A. If width is defined by the central slope, \(w=P_0/P'(0)\), then

\[
\frac w{w_A}=\left[1+\frac{q^2P_0^4}{2C\,W_A(0)}\right]^{-1/2}<1 .
\]

For the quartic model, \(W_A(0)=b^*P_0^4/4\), and this returns \(\sqrt r\). Near a first-order transition the polar and nonpolar states approach equal energy, so \(W_A(0)\) becomes small. Within this scalar model, the narrowing relative to model A can then be much stronger than the 23 percent of the example. The central slope overstates it, however. Close to the transition \(W_A\) has a local minimum at \(P=0\), so the model A profile flattens at its centre and is steepest off centre. A width ratio defined by the steepest slope stays finite as \(W_A(0)\to0\).

Numbers in the example were calculated in double precision.
